# Quantum correction to the vapour pressure of an Einstein crystal: verification in Python

```python
"""
Result under test: for an Einstein crystal in equilibrium with its ideal
monatomic vapour, at fixed well depth u measured from the potential minimum,
    p_quantum / p_classical = [sinh(x/2)/(x/2)]^3 = 1 + x^2/8 + ...
x = hbar*omega/(k*T); omega = site frequency; T = temperature; m = atomic mass.
Reduced oscillator units: energy hbar*omega, length sqrt(hbar/(m*omega)).
The sodium inputs are rough typical values, not results of this program.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaln

k, h, hbar, eV = const.k, const.h, const.hbar, const.e
torr = const.torr


def harmonic(q):
    return 0.5 * q**2


def grid_levels(potential, x):
    """Levels of one direction from a sinc-grid Hamiltonian."""
    half = np.sqrt(90 / x) + 4
    n = int(2.4 * half**2 / np.pi) + 2
    q = np.linspace(-half, half, n)
    step = q[1] - q[0]
    d = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    kinetic = np.where(d == 0, np.pi**2 / 6, sign / safe**2) / step**2
    return np.linalg.eigvalsh(kinetic + np.diag(potential(q)))


def classical_z(potential, x):
    """Phase-space integral of one direction divided by h."""
    end = 12 / np.sqrt(x)
    space = quad(lambda q: np.exp(-x * potential(q)), -end, end,
                 epsabs=0, epsrel=1e-11, limit=200)[0]
    momentum = quad(lambda p: np.exp(-x * p**2 / 2), -end, end,
                    epsabs=0, epsrel=1e-11, limit=200)[0]
    return space * momentum / (2 * np.pi)


def ratio(x):
    return (np.sinh(x / 2) / (x / 2))**3


# Quantum and classical partition functions from their definitions.
measured = {}
for x in (0.2, 0.4, 1.0, 2.0):
    levels = grid_levels(harmonic, x)
    zq = np.exp(-x * levels).sum()
    zc = classical_z(harmonic, x)
    measured[x] = (zc / zq)**3
    assert abs(measured[x] / ratio(x) - 1) < 1e-8
    z_ground = np.exp(-x * (levels - levels[0])).sum()
    assert abs((zc / z_ground)**3 / ((1 - np.exp(-x)) / x)**3 - 1) < 1e-8
    if x == 0.2:
        mean = (levels * np.exp(-x * levels)).sum() / zq
        energy_coeff = (3 * x * mean - 3) / x**2
        entropy_coeff = energy_coeff - np.log(measured[x]) / x**2
        assert abs(energy_coeff - 1 / 4) < 1e-3
        assert abs(entropy_coeff - 1 / 8) < 1e-3
c2, c4 = [(measured[x] - 1) / x**2 for x in (0.2, 0.4)]
coefficient = (4 * c2 - c4) / 3
assert abs(coefficient - 1 / 8) < 1e-5

# Symbolic series, including the cancellation of the linear terms.
s = sp.symbols('s', positive=True)
series = sp.expand(sp.series(sp.sinh(s / 2) / (s / 2), s, 0, 6).removeO()**3)
assert series.coeff(s, 2) == sp.Rational(1, 8)
assert series.coeff(s, 4) == sp.Rational(13, 1920)
inner = sum((-s)**n / sp.factorial(n + 1) for n in range(5))
excited = sp.expand(sp.series(3 * sp.log(inner), s, 0, 4).removeO())
assert excited.coeff(s, 1) == -sp.Rational(3, 2)
assert excited.coeff(s, 2) == sp.Rational(1, 8)
for x in np.linspace(0.1, 10, 100):
    assert 1 + x**2 / 8 < ratio(x) < np.exp(x**2 / 8)

# Coexistence: explicit vapour levels and explicit sum over atom numbers.
box = 8.0
waves = np.arange(-80, 81)
q_gas = np.exp(-np.pi * (waves / box)**2).sum()**3
z_site = np.exp(3.0) * np.exp(-grid_levels(harmonic, 1.0)).sum()**3
number = np.arange(301)
logw = (number * np.log(q_gas) - gammaln(number + 1)
        + (300 - number) * np.log(z_site))
weight = np.exp(logw - logw.max())
mean_number = (number * weight).sum() / weight.sum()
predicted = np.exp(-3.0) * (2 * np.sinh(0.5))**3
assert abs(mean_number / box**3 / predicted - 1) < 1e-8

# Sodium source: rough typical inputs.
T, depth, quantum = 350.0, 1.1 * eV, 0.010 * eV
mass, neighbour = 23 * const.atomic_mass, 0.37e-9
omega = quantum / hbar
spring = mass * omega**2


def wavelength(t):
    return h / np.sqrt(2 * np.pi * mass * k * t)


def p_quantum(t):
    return (k * t / wavelength(t)**3 * np.exp(-depth / (k * t))
            * (2 * np.sinh(quantum / (2 * k * t)))**3)


def free_volume(t):
    width = np.sqrt(k * t / spring)
    return quad(lambda r: 4 * np.pi * r**2 * np.exp(-r**2 / (2 * width**2)),
                0, 12 * width, epsabs=0, epsrel=1e-11, limit=200)[0]


def p_classical(t):
    return k * t * np.exp(-depth / (k * t)) / free_volume(t)


x = quantum / (k * T)
pq, pc = p_quantum(T), p_classical(T)
vf = free_volume(T)
assert abs(vf / (2 * np.pi * k * T / spring)**1.5 - 1) < 1e-9
assert abs(pq / pc / ratio(x) - 1) < 1e-8
levels = grid_levels(harmonic, x)
boltz = np.exp(-x * levels)
crystal_energy = 3 * quantum * (levels * boltz).sum() / boltz.sum()
heat = depth + 2.5 * k * T - crystal_energy
slope = (np.log(p_quantum(T + 0.01)) - np.log(p_quantum(T - 0.01))) / 0.02
assert abs(slope * k * T**2 / heat - 1) < 1e-6
offset = brentq(lambda t: np.log(p_classical(t) / pq), T, T + 5) - T
ground_ratio = ((1 - np.exp(-x)) / x)**3

# Quartic potential term: V = spring*q^2/2*(1 + c*q^2/neighbour^2) per direction.
c = 3.0
length2 = hbar / (mass * omega)


def quartic(q):
    return 0.5 * q**2 * (1 + c * q**2 * length2 / neighbour**2)


zc_h, zc_a = classical_z(harmonic, x), classical_z(quartic, x)
quartic_factor = (zc_h / zc_a)**3
g = c * k * T / (spring * neighbour**2)
assert abs(np.log(quartic_factor) - 4.5 * g) < 40 * g**2
zq_a = np.exp(-x * grid_levels(quartic, x)).sum()
quartic_correction = (zc_a / zq_a)**3 - 1

# Thermal expansion: elastic cost against softening omega ~ volume^(-gamma).
gamma, bulk = 1.2, 6.5e9
volume = 4 * neighbour**3 / (3 * np.sqrt(3))
stiffness = bulk * volume / (k * T)
fit = minimize_scalar(lambda v: stiffness * (v - 1)**2 / 2
                      - 3 * gamma * np.log(v), bounds=(0.9, 1.3),
                      method='bounded', options={'xatol': 1e-10})
expansion, expansion_factor = fit.x - 1, np.exp(fit.fun)
expanded_correction = ratio(x * fit.x**(-gamma)) - 1

# Conduction electrons: free-electron free energy at fixed electron number.
fermi = 3.2 * eV
t = k * T / fermi


def fermi_integral(power, mu):
    marks = [0, 1 - 40 * t, 1 - 10 * t, 1, 1 + 10 * t, 1 + 40 * t]
    return sum(quad(lambda e: 1.5 * e**power * expit((mu - e) / t), a, b,
                    epsabs=1e-13, epsrel=1e-11, limit=200)[0]
               for a, b in zip(marks[:-1], marks[1:]))


mu = brentq(lambda m: fermi_integral(0.5, m) - 1, 0.95, 1.05, xtol=1e-14)
electron_shift = mu - 2 * fermi_integral(1.5, mu) / 3 - 0.6
assert abs(electron_shift / (-np.pi**2 * t**2 / 4) - 1) < 0.02
electron_factor = np.exp(electron_shift / t)

# Debye spectrum with the same mean-square frequency.
mean_square = quad(lambda y: 3 * y**4, 0, 1)[0]
mean_log = quad(lambda y: 3 * y**2 * np.log(y), 0, 1)[0]
debye_factor = np.exp(3 * mean_log) / mean_square**1.5
x_debye = x / np.sqrt(mean_square)
debye_correction = np.expm1(quad(
    lambda y: 3 * y**2 * np.log(ratio(x_debye * y)), 0, 1)[0])
assert abs(np.log1p(debye_correction) - x**2 / 8) < x**4 / 300

# Dimers, using the vapour pressure with the atomic spin doublet included.
bond, bond_length, vibration = 0.73 * eV, 0.31e-9, 0.020 * eV
spin_factor = 2
density = spin_factor * pq / (k * T)
rotor = hbar**2 / (mass * bond_length**2)
J = np.arange(500)
q_rot = ((2 * J + 1) * np.exp(-rotor * J * (J + 1) / (k * T))).sum() / 2
q_vib = 1 / (1 - np.exp(-vibration / (k * T)))
dimer_ratio = (density * wavelength(T)**3 * 2**1.5 / spin_factor**2
               * q_rot * q_vib * np.exp(bond / (k * T)))
degeneracy = density * wavelength(T)**3 / spin_factor
depth_factor = np.exp(0.01 * eV / (k * T))

print(f"Extrapolated coefficient of x^2 (grid levels): {coefficient:.7f}")
print(f"Energy coefficient at x=0.2, in kT x^2: {energy_coeff:.5f}")
print(f"Entropy coefficient at x=0.2, in k x^2: {entropy_coeff:.5f}")
print(f"Coexistence test, p lambda^3/kT, sum: {mean_number/box**3:.8f}")
print(f"Coexistence test, p lambda^3/kT, formula: {predicted:.8f}")
print(f"Temperature: {T:.0f} K")
print(f"Depth from potential minimum (rough): {depth/eV:.2f} eV")
print(f"Vibrational quantum (rough): {quantum/eV*1000:.1f} meV")
print(f"Atomic mass (rounded): {mass/const.atomic_mass:.0f} u")
print(f"Thermal energy kT: {k*T/eV*1000:.3f} meV")
print(f"x = hbar omega/kT: {x:.5f}")
print(f"Depth/kT: {depth/(k*T):.4f}")
print(f"Force constant: {spring:.3f} N/m")
print(f"Thermal wavelength: {wavelength(T)*1e9:.5f} nm")
print(f"Classical free volume: {vf*1e27:.4e} nm^3")
print(f"Classical vapour pressure: {pc/torr:.5e} Torr")
print(f"Quantum vapour pressure: {pq/torr:.5e} Torr")
print(f"Quantum vapour pressure, converted: {pq:.5e} Pa")
print(f"Exact relative correction: {100*(ratio(x)-1):.5f} %")
print(f"Leading correction x^2/8: {100*x**2/8:.5f} %")
print(f"Next term 13 x^4/1920: {100*13*x**4/1920:.5f} %")
print(f"Zero-point part of ln p, 3x/2: {1.5*x:.5f}")
print(f"Excited-level part of ln p ratio: {np.log(ground_ratio):.5f}")
print(f"Ratio at fixed ground-level depth: {ground_ratio:.5f}")
print(f"Sublimation heat per atom: {heat/eV:.5f} eV")
print(f"Equivalent classical temperature offset: {offset:.4f} K")
for temp in (150, 200, 250, 300):
    xt = quantum / (k * temp)
    print(f"At {temp} K: x={xt:.4f}, exact={100*(ratio(xt)-1):.4f} %, "
          f"leading={100*xt**2/8:.4f} %")
print(f"Spin-doublet pressure factor: {spin_factor}")
print(f"Pressure with spin doublet: {spin_factor*pq/torr:.4e} Torr")
print(f"Neighbour distance (rough): {neighbour*1e9:.2f} nm")
print(f"Quartic coefficient c (model): {c:.1f}")
print(f"Quartic term, classical pressure factor: {quartic_factor:.4f}")
print(f"Quartic term, quantum correction: {100*quartic_correction:.4f} %")
print(f"Grueneisen parameter (rough): {gamma:.1f}")
print(f"Bulk modulus (rough): {bulk/1e9:.1f} GPa")
print(f"Thermal volume expansion: {100*expansion:.2f} %")
print(f"Expansion, classical pressure factor: {expansion_factor:.4f}")
print(f"Expansion, quantum correction: {100*expanded_correction:.4f} %")
print(f"Fermi energy (rough): {fermi/eV:.1f} eV")
print(f"Conduction-electron pressure factor: {electron_factor:.4f}")
print(f"Debye spectrum, classical pressure factor: {debye_factor:.4f}")
print(f"Debye spectrum, quantum correction: {100*debye_correction:.5f} %")
print(f"Dimer binding energy (rough): {bond/eV:.2f} eV")
print(f"Dimer bond length (rough): {bond_length*1e9:.2f} nm")
print(f"Dimer vibrational quantum (rough): {vibration/eV*1000:.0f} meV")
print(f"Dimer-to-atom pressure ratio: {dimer_ratio:.3e}")
print(f"Vapour degeneracy per spin state: {degeneracy:.3e}")
print(f"Pressure factor for 0.01 eV depth error: {depth_factor:.4f}")
print("verified")
```

Printed output:

```
Extrapolated coefficient of x^2 (grid levels): 0.1249986
Energy coefficient at x=0.2, in kT x^2: 0.24983
Entropy coefficient at x=0.2, in k x^2: 0.12488
Coexistence test, p lambda^3/kT, sum: 0.05635832
Coexistence test, p lambda^3/kT, formula: 0.05635832
Temperature: 350 K
Depth from potential minimum (rough): 1.10 eV
Vibrational quantum (rough): 10.0 meV
Atomic mass (rounded): 23 u
Thermal energy kT: 30.161 meV
x = hbar omega/kT: 0.33156
Depth/kT: 36.4713
Force constant: 8.815 N/m
Thermal wavelength: 0.01946 nm
Classical free volume: 2.0213e-04 nm^3
Classical vapour pressure: 2.59607e-08 Torr
Quantum vapour pressure: 2.63196e-08 Torr
Quantum vapour pressure, converted: 3.50899e-06 Pa
Exact relative correction: 1.38234 %
Leading correction x^2/8: 1.37413 %
Next term 13 x^4/1920: 0.00818 %
Zero-point part of ln p, 3x/2: 0.49734
Excited-level part of ln p ratio: -0.48361
Ratio at fixed ground-level depth: 0.61656
Sublimation heat per atom: 1.08409 eV
Equivalent classical temperature offset: 0.1336 K
At 150 K: x=0.7736, exact=7.7285 %, leading=7.4814 %
At 200 K: x=0.5802, exact=4.2858 %, leading=4.2083 %
At 250 K: x=0.4642, exact=2.7249 %, leading=2.6933 %
At 300 K: x=0.3868, exact=1.8856 %, leading=1.8703 %
Spin-doublet pressure factor: 2
Pressure with spin doublet: 5.2639e-08 Torr
Neighbour distance (rough): 0.37 nm
Quartic coefficient c (model): 3.0
Quartic term, classical pressure factor: 1.0509
Quartic term, quantum correction: 1.4769 %
Grueneisen parameter (rough): 1.2
Bulk modulus (rough): 6.5 GPa
Thermal volume expansion: 6.45 %
Expansion, classical pressure factor: 0.8905
Expansion, quantum correction: 1.1888 %
Fermi energy (rough): 3.2 eV
Conduction-electron pressure factor: 0.9770
Debye spectrum, classical pressure factor: 0.7916
Debye spectrum, quantum correction: 1.38210 %
Dimer binding energy (rough): 0.73 eV
Dimer bond length (rough): 0.31 nm
Dimer vibrational quantum (rough): 20 meV
Dimer-to-atom pressure ratio: 4.042e-04
Vapour degeneracy per spin state: 5.350e-18
Pressure factor for 0.01 eV depth error: 1.3931
verified
```
